# Collisional heating of plasma by fields below the plasma frequency

## Definitions and conventions

A uniform electron gas of density \(n\) fills the half-space \(z>0\), neutralized by immobile ions. Electrons have mass \(m\) and charge \(-e\). They lose directed momentum to heavy scatterers at a rate \(\nu\) that does not depend on their speed. SI units are used. Fields are real parts of complex amplitudes times \(e^{-i\omega t}\), with \(\omega>0\), and amplitudes are peak values. The electric field \(E\) points along \(x\), the magnetic field \(H\) along \(y\), and both depend only on \(z\). The values at \(z=0^+\) are \(E_0\) and \(H_0\), with \(H_0\) real and positive. Further,

\[
\omega_p^2=\frac{ne^2}{\varepsilon_0m},\qquad
\lambda=\frac{c}{\omega_p},\qquad u=\frac{\nu}{\omega}.
\]

The response is taken to be linear and local: the current at a point depends on the field at that point.

The belief to be examined is this: below the plasma frequency the field is evanescent, so it cannot heat the plasma. One case with finite heating refutes it.

## A counter-example

Take round parameters for a fairly collisional inductive discharge: \(n=10^{18}\ \mathrm{m^{-3}}\), \(\nu=10^9\ \mathrm{s^{-1}}\), a drive frequency of 13.56 MHz and \(H_0=100\) A/m. Then \(\omega=8.52\times10^7\ \mathrm{s^{-1}}\) and \(\omega_p=5.64\times10^{10}\ \mathrm{s^{-1}}\), so the drive lies a factor 662 below the plasma frequency.

**Current.** The mean electron velocity obeys \(m\dot v=-eE-m\nu v\). With \(\dot v\to-i\omega v\),

\[
v=-\frac{eE}{m(\nu-i\omega)},\qquad
J=-nev=\sigma E,\qquad
\sigma=\frac{\varepsilon_0\omega_p^2}{\nu-i\omega}.
\]

Multiplying numerator and denominator by \(\nu+i\omega\) gives

\[
\operatorname{Re}\sigma=\frac{\varepsilon_0\omega_p^2\nu}{\nu^2+\omega^2}
=27.98\ \mathrm{S/m},\qquad
\operatorname{Im}\sigma=\frac{\omega}{\nu}\operatorname{Re}\sigma .
\]

The current lags the field by \(\arctan(\omega/\nu)=4.87^\circ\). The lag would be \(90^\circ\) without collisions.

**Field.** The laws of Faraday and Ampère read

\[
E'=i\omega\mu_0H,\qquad -H'=\sigma E-i\omega\varepsilon_0E .
\]

Differentiating the first and inserting the second gives

\[
E''=-k^2E,\qquad k^2=\frac{\omega^2}{c^2}+i\omega\mu_0\sigma .
\]

The solution that decays into the plasma is \(E=E_0e^{ikz}\) with \(\operatorname{Im}k>0\). Its amplitude falls to \(1/e\) of its initial value over \(\delta=1/\operatorname{Im}k\).

Here \(\operatorname{Im}k^2=\omega\mu_0\operatorname{Re}\sigma=2995\ \mathrm{m^{-2}}\). The vacuum term \(\omega^2/c^2\) is negligible, so \(\operatorname{Re}k^2=-\omega\mu_0\operatorname{Im}\sigma=-2995/11.737=-255\ \mathrm{m^{-2}}\), and \(|k^2|=3006\ \mathrm{m^{-2}}\). Since \((\operatorname{Re}k)^2-(\operatorname{Im}k)^2=\operatorname{Re}k^2\) and \((\operatorname{Re}k)^2+(\operatorname{Im}k)^2=|k^2|\),

\[
\operatorname{Im}k=\sqrt{\frac{3006+255}{2}}=40.4\ \mathrm{m^{-1}},\qquad
\operatorname{Re}k=\sqrt{\frac{3006-255}{2}}=37.1\ \mathrm{m^{-1}} .
\]

Thus \(\delta=24.8\) mm, and the phase advances by 0.918 rad over this depth. Faraday's law gives \(ikE_0=i\omega\mu_0H_0\), hence \(|E_0|=\omega\mu_0H_0/|k|=195.3\) V/m.

**Heat.** The cycle-averaged power density is \(\tfrac12\operatorname{Re}(JE^*)=\tfrac12\operatorname{Re}\sigma\,|E|^2\), and \(|E|^2=|E_0|^2e^{-2z/\delta}\). Therefore

\[
P=\frac{\operatorname{Re}\sigma\,|E_0|^2}{2}\int_0^\infty e^{-2z/\delta}\,dz
=\frac{\operatorname{Re}\sigma\,|E_0|^2\delta}{4},
\]

\[
P=\frac{27.98\times195.3^2\times0.02476}{4}\ \mathrm{W/m^2}
\approx6.60\times10^3\ \mathrm{W/m^2}=0.660\ \mathrm{W/cm^2}.
\]

The factors are shown rounded; the result uses their unrounded values. A fraction \(1-e^{-2}=0.865\) of this heat is deposited within the first depth \(\delta\). The field decays and heats in the same layer.

## The correct general statement

The relative permittivity is

\[
\varepsilon=1+\frac{i\sigma}{\omega\varepsilon_0}
=1-\frac{\omega_p^2}{\omega(\omega+i\nu)},\qquad
\operatorname{Re}\varepsilon=1-\frac{\omega_p^2}{\omega^2+\nu^2}.
\]

Since \(k^2=\omega^2\varepsilon/c^2\), the condition \(\omega^2+\nu^2<\omega_p^2\) makes \(\operatorname{Re}k^2\) negative, so \(\operatorname{Im}k>|\operatorname{Re}k|\): the amplitude falls to \(1/e\) of its initial value before the phase has advanced by one radian. This is the sense of "evanescent" when collisions are present.

**Statement.** In this model, with \(\omega^2+\nu^2<\omega_p^2\) and a nonzero surface field, the absorbed power is positive for every \(\nu>0\) and zero for \(\nu=0\). It equals the energy flux through the surface. If displacement current is negligible, then

\[
P=\frac{H_0^2}{2}\,\mu_0\omega\lambda
\sqrt{\frac{\sqrt{1+u^2}-1}{2}} .
\]

## Proof

**Positive work on each electron.** The mean power given to an electron by the field is

\[
w=\frac12\operatorname{Re}(-eE^*v)
=\frac{e^2|E|^2}{2m}\operatorname{Re}\frac{1}{\nu-i\omega}
=\frac{e^2|E|^2\nu}{2m(\omega^2+\nu^2)} .
\]

At a given local field, \(w\) does not contain \(\omega_p\), so the work done on each electron has no threshold at the plasma frequency. The drive frequency, the plasma frequency and the collision frequency together set how deep the field reaches; in this local model, the field does net work within that depth only if there are collisions.

This work becomes heat. Elastic scattering from heavy, stationary targets changes an electron's direction but not its speed. Directed motion is lost, while its kinetic energy remains as random motion. A Monte Carlo simulation of 20,000 electrons with isotropic scattering shows the growth. With unit mass, force amplitude and drive frequency, and \(\nu=0.5\), the mean energy rises at a rate 0.2006, with a sampling uncertainty of about 0.001, while the formula gives 0.2000. Without scattering, an electron starting from rest under the force \(\cos t\) has velocity \(\sin t\), and its energy returns to zero after each period.

In the discharge above, \(w=3.33\) eV/µs at the surface. This is the rate of supply, not the net rise in temperature, because a steady discharge also loses energy.

**Heat equals surface flux.** The vacuum term in \(k^2\) is real, so

\[
2\operatorname{Re}k\,\operatorname{Im}k=\operatorname{Im}k^2
=\omega\mu_0\operatorname{Re}\sigma .
\]

Inserting this and \(\delta=1/\operatorname{Im}k\) into the integrated heat gives

\[
P=\frac{\operatorname{Re}\sigma\,|E_0|^2}{4\operatorname{Im}k}
=\frac{|E_0|^2\operatorname{Re}k}{2\omega\mu_0}
=\frac12\operatorname{Re}(E_0H_0^*),
\]

where the last step uses \(H_0=kE_0/(\omega\mu_0)\). For \(\nu>0\), \(\operatorname{Re}\sigma>0\), and with \(\operatorname{Im}k>0\) this forces \(\operatorname{Re}k>0\). The flux is therefore positive.

For \(\nu=0\), \(k=i\sqrt{\omega_p^2-\omega^2}/c\) is purely imaginary. Then \(E\) and \(H\) are a quarter period apart, and energy that enters during part of the cycle returns later. This is the true part of the belief. Its error is to extend the result to \(\nu>0\), where the decaying field acquires a nonzero \(\operatorname{Re}k\).

**Closed form.** The ratio of displacement to conduction current is \(\omega\varepsilon_0/|\sigma|=\omega\sqrt{\omega^2+\nu^2}/\omega_p^2\), about \(3\times10^{-5}\) in the example. Dropping the displacement current leaves

\[
k^2=\frac{i\omega\,\omega_p^2}{c^2(\nu-i\omega)}
=-\frac{1}{\lambda^2(1+iu)},\qquad
k=\frac{i}{\lambda\sqrt{1+iu}} .
\]

The surface impedance is

\[
Z=\frac{E_0}{H_0}=\frac{\omega\mu_0}{k}
=-i\omega\mu_0\lambda\sqrt{1+iu}.
\]

Write \(\sqrt{1+iu}=a+ib\) with \(a,b\ge0\). Squaring gives \(a^2-b^2=1\), and taking the squared modulus gives \(a^2+b^2=\sqrt{1+u^2}\). Subtraction yields \(b^2=(\sqrt{1+u^2}-1)/2\). Because \(-i(a+ib)=b-ia\), \(\operatorname{Re}Z=\omega\mu_0\lambda b\), and \(P=\tfrac12H_0^2\operatorname{Re}Z\) is the stated formula. \(\square\)

In the example \(\operatorname{Re}Z=1.321\ \Omega\), so \(P=\tfrac12(100)^2(1.321)\approx6.60\times10^3\ \mathrm{W/m^2}\), as before.

## Weak and strong collisions

For \(\nu\ll\omega\), \(\sqrt{1+u^2}\approx1+u^2/2\), so \(b\approx u/2\). For \(\nu\gg\omega\), \(\sqrt{1+u^2}-1\approx u-1\), so \(b\approx\sqrt{u/2}\,[1-1/(2u)]\). The leading results are

\[
P\approx\frac{\mu_0\lambda\nu H_0^2}{4}\quad(\nu\ll\omega),\qquad
P\approx\frac{H_0^2}{2}\mu_0\lambda\sqrt{\frac{\omega\nu}{2}}\quad(\nu\gg\omega).
\]

The second gives \(6.89\times10^3\ \mathrm{W/m^2}\) in the example, 4.3% above the closed form. The correction \(1/(2u)\), with \(u=11.737\), accounts for this difference.

When displacement current is negligible, more collisions at fixed \(H_0\) mean more heat. Integrating Ampère's law without displacement current gives \(\int_0^\infty J\,dz=H_0\), so the total current per unit width is fixed. Collisions raise the resistivity \(\operatorname{Re}(1/\sigma)\) in proportion to \(\nu\). They also spread the current over a thicker layer, which offsets only part of the increase in heat. A finite-difference solution of the field equation, followed by integration of the heat, gives 4477 W/m² at half the collision frequency and 9541 W/m² at twice it. At fixed \(H_0\), \(\omega\) and \(\nu\), \(P\propto\lambda\propto n^{-1/2}\), and the same method gives 3302 W/m² at fourfold density, half the original power.

## A plane wave from vacuum

Strong reflection is easily mistaken for an inability to heat. Let a wave arrive at normal incidence, with reflected amplitude ratio \(r\), and let \(N=ck/\omega\). Continuity of \(E\) and \(H\) requires \(1+r=t\) and \(1-r=Nt\), where \(t\) is the transmitted amplitude ratio. Hence \(r=(1-N)/(1+N)\). All power entering the half-space is absorbed when \(\nu>0\), so the absorbed fraction is

\[
A=1-|r|^2=\frac{|1+N|^2-|1-N|^2}{|1+N|^2}
=\frac{4\operatorname{Re}N}{|1+N|^2}.
\]

For weak collisions, \(N^2=\varepsilon\approx-q^2+i\nu\omega_p^2/\omega^3\), with \(q=\sqrt{\omega_p^2/\omega^2-1}\). To first order in \(\nu\), \(N\approx iq+\nu\omega_p^2/(2q\omega^3)\), while \(|1+N|^2\approx1+q^2=\omega_p^2/\omega^2\). Thus

\[
A\approx\frac{4\nu\omega_p^2}{2q\omega^3}\,\frac{\omega^2}{\omega_p^2}
=\frac{2\nu}{\sqrt{\omega_p^2-\omega^2}} .
\]

This expansion fails close to \(\omega_p\), where \(q\) is small. Away from \(\omega_p\) it still requires \(\nu\ll\omega\) and a small \(A\). For \(\omega_p=3\omega\) and \(\nu=0.3\omega\), it gives 0.212, against 0.189 from the full expression. A time-domain finite-difference simulation of the fields and the electron current gives 0.189 from the electron heating.

The inductive example would absorb 1.39% of an incident plane wave. Yet its 0.660 W/cm² follows from the prescribed \(H_0\). A coil maintains a near field at the plasma surface, and the plasma draws \(\tfrac12H_0^2\operatorname{Re}Z\) per unit area from it, provided the field varies along the surface only over distances much larger than \(\delta\). A lateral variation with wavenumber \(\kappa\) replaces \(k^2\) by \(k^2-\kappa^2\) and lowers the power at a given surface field. For the parameters above, a single loop of radius 10 cm held 2 cm from the plasma delivers about 15% less than the one-dimensional formula integrated over the surface, and a loop of radius 5 cm at 1 cm about 40% less. A small absorbed fraction of a travelling wave therefore does not imply a small discharge power.

## Where the calculation applies

Locality requires electrons to cross little of the skin layer during their response time \(1/|\omega+i\nu|\). For an electron temperature of 3 eV, the mean thermal speed is \(1.16\times10^6\) m/s. Divided by \(\delta|\omega+i\nu|\), it gives 0.047. The peak oscillation speed at the surface is 0.030 of the thermal speed, and the cyclotron frequency in the wave's peak magnetic field is 0.022 of \(|\omega+i\nu|\). These small ratios support the local treatment and a mean velocity linear in the field at given \(\nu\). They do not make the heating a small disturbance. With the diffusion coefficient \(D=k_BT_e/(m\nu)\), an electron needs a time of order \(\delta^2/D\approx1.2\) µs to cross the skin layer, and at the surface rate of 3.33 eV/µs it gains an energy comparable to its thermal energy in that time. In a real gas the field therefore helps to set the electron temperature and with it \(\nu\), which must be read as the value in the running discharge.

The locality ratio does not stay small as \(\nu\to0\). The skin depth then tends to \(\lambda=5.31\) mm, and the thermal speed divided by \(\omega\lambda\) is about 2.6. Most electrons then cross a distance \(\lambda\) within a fraction of a cycle, and thermal motion can produce collisionless heating, which this model omits. The vanishing of \(P\) at \(\nu=0\) is thus a property of the cold, local plasma, not a prediction for this warm discharge. The plasma must also be several \(\delta\) thick; in a thinner one the far boundary changes the field and the absorbed power. In a real discharge the density also falls toward the walls, and \(\nu\) generally depends on electron speed, so the uniform model with constant \(\nu\) gives only an estimate.
